# Zero-point energy and the migration barrier of a model proton: a program that tests the result

```python
"""Result under test: a proton with three well quanta of 120 meV and two real
saddle quanta of 150 meV has its classical barrier lowered by 30 meV when
harmonic zero-point energy is included.
Symbols: v0 classical barrier, e_well and e_saddle mode quanta (hbar*omega),
e_imag size of the imaginary quantum at the saddle, b half the hop length,
h2m = hbar^2/proton mass, kt thermal energy. Energies in meV, lengths in nm.
Model surface: v0*(1-s^2)^2 + stiffness(s)*(y^2+z^2)/2, with s = x/b."""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation

MEV = c.e * 1e-3
h2m = c.hbar**2 / c.m_p / MEV * 1e18
hbar = c.hbar / MEV
h = c.h / MEV
kb = c.k / MEV
v0, e_well, e_saddle = 500.0, 120.0, 150.0
well_modes, saddle_modes = [e_well] * 3, [e_saddle] * 2
temperatures = [300.0, 358.0]
field_mv_cm = 1.0
stretch = 400.0

zpe_well = sum(well_modes) / 2
zpe_saddle = sum(saddle_modes) / 2
lowering = zpe_well - zpe_saddle
v_quantum = v0 - lowering
b = np.sqrt(8 * v0 * h2m) / e_well
e_imag = e_well / np.sqrt(2)
k_well, k_saddle = e_well**2 / h2m, e_saddle**2 / h2m

# Hessian of the surface in rotated coordinates
rot = Rotation.from_euler("xyz", [0.4, 0.7, -0.3]).as_matrix()


def surface(r):
    x, y, z = rot.T @ r
    bump = (1 - (x / b)**2)**2
    stiffness = k_well + (k_saddle - k_well) * bump
    return v0 * bump + stiffness * (y*y + z*z) / 2


def signed_quanta(point, step=1e-4):
    hess = np.zeros((3, 3))
    d = np.eye(3) * step
    for i in range(3):
        for j in range(3):
            hess[i, j] = (surface(point + d[i] + d[j])
                          - surface(point + d[i] - d[j])
                          - surface(point - d[i] + d[j])
                          + surface(point - d[i] - d[j])) / (4 * step**2)
    curv = np.linalg.eigvalsh(hess)
    return np.sign(curv) * np.sqrt(h2m * np.abs(curv))


found_well = signed_quanta(rot @ np.array([b, 0, 0]))
found_saddle = signed_quanta(np.zeros(3))
assert np.allclose(found_well, well_modes, atol=0.05)
assert np.allclose(found_saddle, [-e_imag] + saddle_modes, atol=0.05)

# Coupled three-dimensional ground state: grid in x, oscillator basis in y and z
n_x, n_osc = 61, 4
s = np.linspace(-1.8, 1.8, n_x)
dx = (s[1] - s[0]) * b
diff = np.subtract.outer(np.arange(n_x), np.arange(n_x))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
kinetic = kinetic * h2m / (2 * dx**2)
lower = np.diag(np.sqrt(np.arange(1, 2 * n_osc + 4)), 1)
q = (lower + lower.T) / np.sqrt(2)
even = np.arange(0, 2 * n_osc, 2)
q2 = (q @ q)[np.ix_(even, even)]
h_osc = np.diag(e_well * (even + 0.5))
unit = np.eye(n_osc)
extra = (k_saddle / k_well - 1) * e_well / 2
bump_x = (1 - s**2)**2
h_3d = np.kron(kinetic + np.diag(v0 * bump_x), np.eye(n_osc**2))
h_3d += np.kron(np.eye(n_x), np.kron(h_osc, unit) + np.kron(unit, h_osc))
h_3d += extra * np.kron(np.diag(bump_x),
                        np.kron(q2, unit) + np.kron(unit, q2))
ground = eigh(h_3d, eigvals_only=True, subset_by_index=[0, 0])[0]
transverse = 2 * np.linalg.eigvalsh(h_osc + extra * q2)[0]
lowering_3d = ground - transverse
assert abs(transverse - zpe_saddle) < 0.1
# The surface is anharmonic, so agreement is expected only to a few meV
assert abs(lowering_3d - lowering) < 5.0


# Rates: explicit level sums against closed forms
def rate_from_levels(beta):
    n = np.arange(400)

    def z(e):
        return np.exp(-beta * e * (n + 0.5)).sum()
    top = np.prod([z(e) for e in saddle_modes])
    bottom = np.prod([z(e) for e in well_modes])
    return top / bottom * np.exp(-beta * v0) / (beta * h)


def rate_closed(beta):
    up = np.prod([2 * np.sinh(beta * e / 2) for e in well_modes])
    down = np.prod([2 * np.sinh(beta * e / 2) for e in saddle_modes])
    return up / down * np.exp(-beta * v0) / (beta * h)


def slope_closed(beta):
    def thermal(e):
        return e / 2 / np.tanh(beta * e / 2)
    return (v0 + 1 / beta - sum(thermal(e) for e in well_modes)
            + sum(thermal(e) for e in saddle_modes))


def slope_numeric(beta):
    d = beta * 1e-4
    return -(np.log(rate_from_levels(beta + d))
             - np.log(rate_from_levels(beta - d))) / (2 * d)


prefactor_classical = e_well**3 / e_saddle**2 / h
for temp in temperatures:
    kt = kb * temp
    assert abs(rate_from_levels(1/kt) / rate_closed(1/kt) - 1) < 1e-9
    assert abs(slope_numeric(1/kt) - slope_closed(1/kt)) < 1e-3

    def config(e):
        width = np.sqrt(kt * h2m) / e
        return quad(lambda y: np.exp(-e*e*y*y / (2*h2m*kt)),
                    -10 * width, 10 * width)[0]
    flux = np.sqrt(kt * h2m / (2*np.pi)) / hbar
    flux *= config(e_saddle)**2 / config(e_well)**3
    assert abs(flux / prefactor_classical - 1) < 1e-6
cold = kb * 30.0
assert abs(slope_numeric(1 / cold) - cold - v_quantum) < 0.01

# Tunnelling at the first temperature. The quartic factor is a semiclassical
# estimate below the barrier top and uses the parabola above it. Its small
# deficit against the parabolic factor comes mainly from this estimate, not
# from the barrier shape.
kt = kb * temperatures[0]


def parabolic_pass(e):
    return 1 / (1 + np.exp(-2 * np.pi * e / e_imag))


def quartic_pass(e):
    ratio = (v0 + e) / v0
    turn = np.sqrt(max(1 - np.sqrt(ratio), 0.0))
    grid, weight = np.polynomial.legendre.leggauss(100)
    inside = np.maximum((1 - (turn * grid)**2)**2 - ratio, 0)
    action = 4 * v0 / e_well * turn * np.sum(weight * np.sqrt(inside))
    return 1 / (1 + np.exp(2 * action))


def boltzmann_average(passing, low, high):
    return quad(lambda e: passing(e) * np.exp(-e / kt) / kt,
                low, high, limit=200)[0]


above = boltzmann_average(parabolic_pass, 0, 40 * kt)
kappa_quad = above + boltzmann_average(parabolic_pass, -1200, 0)
kappa = (e_imag / (2*kt)) / np.sin(e_imag / (2*kt))
kappa_quartic = above + boltzmann_average(quartic_pass, e_well/2 - v0, 0)
assert abs(kappa_quad / kappa - 1) < 1e-5
assert 1 < kappa_quartic < kappa
t_cross = e_imag / (2 * np.pi * kb)
deep = [parabolic_pass(e) * np.exp(-e / (kb*t_cross)) for e in (-400, -800)]
assert abs(deep[0] / deep[1] - 1) < 1e-6

# Field along the hop: stationary points of the tilted double well
force = field_mv_cm * 1e8 * 1e-9 * 1e3
points = np.sort(np.roots([4*v0, 0, -4*v0, -force*b]).real)
tilted = v0 * (1 - points**2)**2 - force * b * points
field_drop = v0 - (tilted[1] - tilted[0])
assert abs(field_drop - force * b) < 0.1

hydroxyl_lowering = (stretch + 2*e_well) / 2 - zpe_saddle
break_even = sum(well_modes) / len(saddle_modes)

print(f"Classical barrier: {v0:.0f} meV")
print(f"Well quantum, three modes: {e_well:.0f} meV")
print(f"Saddle quantum, two real modes: {e_saddle:.0f} meV")
print(f"Zero-point energy in well: {zpe_well:.1f} meV")
print(f"Zero-point energy at saddle: {zpe_saddle:.1f} meV")
print(f"Barrier lowering: {lowering:.1f} meV = {lowering/1e3:.3f} eV")
print(f"Corrected barrier: {v_quantum:.1f} meV = {v_quantum/1e3:.3f} eV")
print(f"Saddle quantum for zero shift: {break_even:.1f} meV")
print(f"Half hop length b: {b:.4f} nm")
print(f"Hop length: {2*b:.4f} nm")
print(f"Imaginary quantum, magnitude: {e_imag:.2f} meV")
print("Hessian quanta, well (meV):", np.round(found_well, 2))
print("Hessian quanta, saddle, minus = imaginary (meV):",
      np.round(found_saddle, 2))
print(f"3D ground level above well bottom: {ground:.2f} meV")
print(f"Transverse ground level at saddle: {transverse:.2f} meV")
print(f"Lowering from diagonalization: {lowering_3d:.2f} meV")
print(f"Anharmonic change of lowering: {lowering_3d-lowering:.2f} meV")
print(f"Classical prefactor: {prefactor_classical:.3e} 1/s")
for temp in temperatures:
    t = kb * temp
    classical = prefactor_classical * np.exp(-v0 / t)
    quantum = rate_from_levels(1 / t)
    simple = t / h * np.exp(-v_quantum / t)
    print(f"At {temp:.0f} K: thermal energy {t:.2f} meV")
    print(f"  prefactor kT/h: {t/h:.3e} 1/s")
    print(f"  factor exp(lowering/kT): {np.exp(lowering/t):.3f}")
    print(f"  prefactor ratio (kT/h)/classical: "
          f"{t/h/prefactor_classical:.3f}")
    print(f"  classical hop rate: {classical:.3e} 1/s")
    print(f"  quantum rate, no tunnelling: {quantum:.3e} 1/s")
    print(f"  low-temperature form of rate: {simple:.3e} 1/s")
    print(f"  quantum/classical rate ratio: {quantum/classical:.3f}")
    print(f"  Arrhenius slope, no tunnelling: {slope_numeric(1/t):.1f} meV")
print(f"Slope minus kT at 30 K, no tunnelling: "
      f"{slope_numeric(1/cold)-cold:.2f} meV")
print(f"Tunnelling factor at 300 K, parabola: {kappa:.3f}")
print(f"Tunnelling factor at 300 K, semiclassical quartic, parabola above top: {kappa_quartic:.3f}")
print(f"Tunnelling crossover temperature: {t_cross:.1f} K")
print(f"Field: {field_mv_cm:.1f} MV/cm")
print(f"Forward barrier drop by field: {field_drop:.2f} meV")
print(f"Estimate e*F*b: {force*b:.2f} meV")
print(f"Rough hydroxyl stretch quantum: {stretch:.0f} meV")
print(f"Lowering with that stretch in well: {hydroxyl_lowering:.1f} meV")
print("all good")
```

It prints:

```
Classical barrier: 500 meV
Well quantum, three modes: 120 meV
Saddle quantum, two real modes: 150 meV
Zero-point energy in well: 180.0 meV
Zero-point energy at saddle: 150.0 meV
Barrier lowering: 30.0 meV = 0.030 eV
Corrected barrier: 470.0 meV = 0.470 eV
Saddle quantum for zero shift: 180.0 meV
Half hop length b: 0.1074 nm
Hop length: 0.2147 nm
Imaginary quantum, magnitude: 84.85 meV
Hessian quanta, well (meV): [120. 120. 120.]
Hessian quanta, saddle, minus = imaginary (meV): [-84.85 150.   150.  ]
3D ground level above well bottom: 181.03 meV
Transverse ground level at saddle: 150.00 meV
Lowering from diagonalization: 31.03 meV
Anharmonic change of lowering: 1.03 meV
Classical prefactor: 1.857e+13 1/s
At 300 K: thermal energy 25.85 meV
  prefactor kT/h: 6.251e+12 1/s
  factor exp(lowering/kT): 3.191
  prefactor ratio (kT/h)/classical: 0.337
  classical hop rate: 7.399e+04 1/s
  quantum rate, no tunnelling: 7.768e+04 1/s
  low-temperature form of rate: 7.949e+04 1/s
  quantum/classical rate ratio: 1.050
  Arrhenius slope, no tunnelling: 493.3 meV
At 358 K: thermal energy 30.85 meV
  prefactor kT/h: 7.460e+12 1/s
  factor exp(lowering/kT): 2.644
  prefactor ratio (kT/h)/classical: 0.402
  classical hop rate: 1.698e+06 1/s
  quantum rate, no tunnelling: 1.722e+06 1/s
  low-temperature form of rate: 1.804e+06 1/s
  quantum/classical rate ratio: 1.014
  Arrhenius slope, no tunnelling: 495.7 meV
Slope minus kT at 30 K, no tunnelling: 470.00 meV
Tunnelling factor at 300 K, parabola: 1.645
Tunnelling factor at 300 K, semiclassical quartic, parabola above top: 1.622
Tunnelling crossover temperature: 156.7 K
Field: 1.0 MV/cm
Forward barrier drop by field: 10.69 meV
Estimate e*F*b: 10.74 meV
Rough hydroxyl stretch quantum: 400 meV
Lowering with that stretch in well: 170.0 meV
all good
```
